# How electron transfer between valleys can soften A1' more than E' in an MoS2-like monolayer: a numerical check

```python
"""Doping shifts of the A1' and E' phonons of an MoS2-like monolayer.

Results under test:
 (1) threefold symmetry makes the first-order shift of every nondegenerate
     band at K vanish for E' displacements, but not for A1';
 (2) at fixed carrier number the static electronic change of stiffness is
     dK = -[sum C D^2 - (sum C D)^2 / sum C],
     so a shift common to all occupied pockets produces no softening;
 (3) a relaxation time tau turns dK into dK/(1 - i omega tau).
Symbols: u = outward displacement of each S atom (A1'), w = in-plane
displacement of the S pair relative to Mo (E'), D = slope of a band edge,
C = dn/dmu of a pocket per cell. Energies in eV, lengths in angstrom.
The lattice model keeps the orbitals even under the horizontal mirror.
The static shifts contain only electron transfer between pockets. For E' the
edge-curvature and anharmonic estimates printed at the end are both upward and
much larger than the transfer shift. Together the three give about +1.1 cm^-1,
so the example does not show an E' mode that stays almost unmoved. Those two
estimates are rough: they rest on an unfitted lattice model and an assumed
Morse range.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

HB2_M0 = const.hbar**2 / const.m_e / const.e * 1e20      # eV angstrom^2
KB = const.k / const.e                                   # eV/K

# ---------------- lattice model with movable atoms ----------------
a_lat, height = 3.2, 1.55
E_P, PD_SIGMA, PD_PI = -3.0, -2.5, 1.2
DD_SIGMA, DD_PI, DECAY = -0.4, 0.1, 3
angles_s = np.radians([90, 210, 330])
delta = a_lat / np.sqrt(3) * np.c_[np.cos(angles_s), np.sin(angles_s)]
r_bond = np.hypot(a_lat / np.sqrt(3), height)
# d orbitals as normalized traceless tensors: z2, x2-y2, xy
d_tensors = [np.diag([-1, -1, 2]) / np.sqrt(6),
             np.diag([1, -1, 0]) / np.sqrt(2),
             np.array([[0, 1, 0], [1, 0, 0], [0, 0, 0]]) / np.sqrt(2)]


def hop_pd(bond):
    r = np.linalg.norm(bond)
    n = bond / r
    cols = []
    for t in d_tensors:
        along = n @ t @ n
        cols.append(PD_SIGMA * np.sqrt(1.5) * along * n
                    + PD_PI * np.sqrt(2) * (t @ n - along * n))
    return np.array(cols).T * (r_bond / r)**DECAY


def hop_dd(n):
    along = np.array([n @ t @ n for t in d_tensors])
    side = np.array([t @ n - (n @ t @ n) * n for t in d_tensors])
    return 1.5 * DD_SIGMA * np.outer(along, along) + 2 * DD_PI * side @ side.T


def hamiltonian(k, shift, bond_scale=(1, 1, 1)):
    """shift = (w_x, w_y, u)"""
    h = np.zeros((6, 6), complex)
    h[:3, :3] = E_P * np.eye(3)
    for d, scale in zip(delta, bond_scale):
        bond = np.array([d[0] + shift[0], d[1] + shift[1], height + shift[2]])
        h[:3, 3:] += np.sqrt(2) * scale * np.exp(-1j * k @ d) * hop_pd(bond)
    for ang in np.arange(6) * np.pi / 3:
        n = np.array([np.cos(ang), np.sin(ang), 0])
        h[3:, 3:] += np.exp(1j * a_lat * k @ n[:2]) * hop_dd(n)
    h[3:, :3] = h[:3, 3:].conj().T
    return h


def slopes(k, axis, bond_scale=(1, 1, 1), step=2e-5):
    s = np.zeros(3)
    s[axis] = step
    up = np.linalg.eigvalsh(hamiltonian(k, s, bond_scale))
    down = np.linalg.eigvalsh(hamiltonian(k, -s, bond_scale))
    return (up - down) / (2 * step)


def e_slope(k, band, bond_scale=(1, 1, 1)):
    return np.hypot(slopes(k, 0, bond_scale)[band],
                    slopes(k, 1, bond_scale)[band])


def curvature(k, axis, band, step=1e-3):
    s = np.zeros(3)
    s[axis] = step
    e = [np.linalg.eigvalsh(hamiltonian(k, x))[band] for x in (s, 0 * s, -s)]
    return (e[0] - 2 * e[1] + e[2]) / step**2


COND = 4                        # three p bands and one d band lie below
K_point = np.array([4 * np.pi / (3 * a_lat), 0.0])
Q_point = K_point / 2           # midpoint of Gamma-K, not a valley of this model
levels, states = np.linalg.eigh(hamiltonian(K_point, np.zeros(3)))
assert np.min(np.diff(levels)) > 0.01           # nondegenerate at K
weight_z2 = abs(states[3, COND])**2
assert weight_z2 > 0.5
worst_e = max(np.max(np.abs(slopes(K_point, ax))) for ax in (0, 1))
assert worst_e < 1e-6
a1_K, a1_Q = slopes(K_point, 2)[COND], slopes(Q_point, 2)[COND]
assert abs(a1_K) > 0.1
e_Q = e_slope(Q_point, COND)
e_broken = e_slope(K_point, COND, (1.05, 1, 1))
assert e_Q > 0.01 and e_broken > 1e-3           # controls without C3

q_small = 2e-4
slide = np.array([e_slope(K_point + q_small * np.array([np.cos(t), np.sin(t)]),
                          COND) / q_small for t in np.arange(7) * 0.9])
assert np.ptp(slide) < 0.03 * slide.mean()
c_slide = slide.mean()
e_2q = e_slope(K_point + np.array([2 * q_small, 0]), COND)
assert abs(e_2q / (2 * q_small) / c_slide - 1) < 0.03

# ---------------- doped pockets: round model parameters ----------------
T, n_cm2 = 300.0, 1e13
m_K, m_Q, E_Q = 0.5, 0.7, 0.10
D_K, D_Q, D_EQ = 5.0, 1.0, 1.0
nu_A, nu_E = 400.0, 385.0
mass_S, mass_Mo = 32.06, 95.95
kT = KB * T
area = np.sqrt(3) / 2 * a_lat**2
n_cell = n_cm2 * 1e-16 * area
# two K pockets (both spins), six Q pockets (lower spin branch)
dos = np.array([2 * m_K] * 2 + [m_Q] * 6) * area / (2 * np.pi * HB2_M0)
edge = np.array([0.0] * 2 + [E_Q] * 6)


def lattice_stiffness(mass_amu, wavenumber):
    omega = 2 * np.pi * const.c * 100 * wavenumber
    return mass_amu * const.atomic_mass * omega**2 / const.e * 1e-20


K_A = lattice_stiffness(2 * mass_S, nu_A)
K_E = lattice_stiffness(2 * mass_S * mass_Mo / (2 * mass_S + mass_Mo), nu_E)


def populations(n, g=dos, e0=edge):
    def fill(mu):
        return g * kT * np.logaddexp(0, (mu - e0) / kT)
    mu = brentq(lambda x: fill(x).sum() - n, -1, 2, xtol=1e-14)
    return mu, fill(mu), g / (1 + np.exp((e0 - mu) / kT))


def softening(C, D):
    return np.sum(C * D**2) - np.sum(C * D)**2 / np.sum(C)


nodes, wts = np.polynomial.legendre.leggauss(300)
E_grid, E_wts = 0.75 * (nodes + 1), 0.75 * wts


def free_energy(n, g, e0):
    """fixed-number free energy, all sums over states by quadrature"""
    E = e0[:, None] + E_grid

    def count(mu):
        return np.sum(g[:, None] * E_wts / (1 + np.exp((E - mu) / kT)))
    mu = brentq(lambda x: count(x) - n, -0.5, 0.6, xtol=1e-14)
    return mu * n - kT * np.sum(g[:, None] * E_wts
                                * np.log1p(np.exp((mu - E) / kT)))


def second_derivative(g, e0, D, step=5e-4):
    f = [free_energy(n_cell, g, e0 + D * x) for x in (step, 0, -step)]
    return (f[0] - 2 * f[1] + f[2]) / step**2


slope_A = np.array([D_K] * 2 + [D_Q] * 6)
# opposite Q points have equal slopes by time reversal
slope_E = np.array([0.0] * 2
                   + [D_EQ * np.cos(2 * np.pi * j / 3) for j in range(3)] * 2)
mu, fill, C = populations(n_cell)
C_K, C_Q = C[:2].sum(), C[2:].sum()
S_A = C_K * C_Q / (C_K + C_Q) * (D_K - D_Q)**2
S_E = C_Q * D_EQ**2 / 2
assert abs(second_derivative(dos, edge, slope_A) / -S_A - 1) < 5e-3
assert abs(second_derivative(dos, edge, slope_E) / -S_E - 1) < 5e-3
K_only = second_derivative(dos[:2], edge[:2], slope_A[:2])
C_K_only = populations(n_cell, dos[:2], edge[:2])[2].sum()
naive = C_K_only * D_K**2
assert abs(K_only) < 1e-5 * naive

# sideways slide of the K valleys: Fermi-window average of (c q_x)^2
f_K = 1 / (1 + np.exp((E_grid - mu) / kT))
qx2 = m_K * E_grid / HB2_M0
S_slide_num = dos[:2].sum() * np.sum(E_wts * f_K * (1 - f_K) / kT
                                     * c_slide**2 * qx2)
S_slide = fill[:2].sum() * c_slide**2 * m_K / HB2_M0
assert abs(S_slide_num / S_slide - 1) < 1e-6

shift_A = -nu_A * S_A / (2 * K_A)
shift_E = -nu_E * S_E / (2 * K_E)
D_equal = D_EQ * np.sqrt(shift_A / shift_E)

# ---------------- finite relaxation time ----------------
omega_A = 2 * np.pi * const.c * 100 * nu_A
s = S_A / K_A
relax = []
for tau_fs in (5, 20, 100):
    t = omega_A * tau_fs * 1e-15
    # time in units of 1/omega; variables: u, velocity, transfer force
    motion = np.array([[0, 1, 0], [-1, 0, -1], [-s / t, 0, -1 / t]])
    lam = np.linalg.eigvals(motion)
    lam = lam[np.argmax(lam.imag)]
    d_nu, width = -s / (2 * (1 + t**2)), s * t / (1 + t**2)
    assert abs(lam.imag - 1 - d_nu) < s**2
    assert abs(-2 * lam.real - width) < s**2
    relax.append((tau_fs, t, nu_A * d_nu, nu_A * width))

# ---------------- sizes of neglected effects ----------------
B_A = curvature(K_point, 2, COND)
B_E = (curvature(K_point, 0, COND) + curvature(K_point, 1, COND)) / 2
frozen_A = nu_A * n_cell * B_A / (2 * K_A)
frozen_E = nu_E * n_cell * B_E / (2 * K_E)
morse_a = 1.5


def bond_energy(w, u):
    r = np.sqrt((delta[:, 0] + w)**2 + delta[:, 1]**2 + (height + u)**2)
    return 2 * np.sum((1 - np.exp(-morse_a * (r - r_bond)))**2)


def bond_stiffness(mode, u, h=1e-3):
    if mode == "A":
        e = [bond_energy(0, u + x) for x in (h, 0, -h)]
    else:
        e = [bond_energy(x, u) for x in (h, 0, -h)]
    return (e[0] - 2 * e[1] + e[2]) / h**2


u_static = n_cell * D_K / K_A
anh = {m: nu / 2 * abs(bond_stiffness(m, u_static) / bond_stiffness(m, 0) - 1)
       for m, nu in (("A", nu_A), ("E", nu_E))}
k_F = np.sqrt(np.pi * n_cm2 * 1e4)               # K valleys only, 1/m
v_F = const.hbar * k_F / (m_K * const.m_e)
q_light = 2 * np.pi / 532e-9

print("LATTICE MODEL (symmetry test and rough sizes)")
print(f"lattice constant, S height: {a_lat:.2f}, {height:.2f} angstrom")
print(f"p level relative to d: {E_P:.1f} eV")
print(f"p-d sigma, pi hopping: {PD_SIGMA:.1f}, {PD_PI:.1f} eV")
print(f"d-d sigma, pi hopping: {DD_SIGMA:.1f}, {DD_PI:.1f} eV")
print(f"p-d hopping falls as bond length to power: -{DECAY}")
print(f"gap at K: {levels[COND] - levels[COND - 1]:.2f} eV")
print(f"dz2 weight of conduction edge at K: {weight_z2:.2f}")
print(f"largest E' slope at K, all 6 bands: {worst_e:.0e} eV/angstrom")
print(f"A1' slope, conduction band at K: {a1_K:.2f} eV/angstrom")
print(f"A1' slope, conduction band midway from Gamma to K: {a1_Q:.2f} eV/angstrom")
print(f"E' slope, conduction band midway from Gamma to K: {e_Q:.2f} eV/angstrom")
print(f"E' slope at K, one bond 5% stronger: {e_broken:.3f} eV/angstrom")
print(f"E' slope per wavevector near K, c: {c_slide:.2f} eV")
print("DEVICE EXAMPLE: INPUTS")
print(f"temperature: {T:.0f} K; density: {n_cm2:.1e} cm^-2")
print(f"masses K, Q: {m_K:.1f}, {m_Q:.1f} m0; Q above K: {E_Q:.2f} eV")
print(f"A1' slopes at K, Q: {D_K:.1f}, {D_Q:.1f} eV/angstrom")
print(f"E' slope at Q: {D_EQ:.1f} eV/angstrom")
print(f"undoped A1', E': {nu_A:.0f}, {nu_E:.0f} cm^-1")
print(f"atomic masses S, Mo: {mass_S:.2f}, {mass_Mo:.2f} u")
print("DEVICE EXAMPLE: RESULTS")
print(f"electrons per cell: {n_cell:.5f}")
print(f"thermal energy kT: {kT:.4f} eV")
print(f"chemical potential above K edge: {mu:.4f} eV")
print(f"share of carriers at Q: {100 * fill[2:].sum() / n_cell:.2f} %")
print(f"C_K, C_Q: {C_K:.4f}, {C_Q:.4f} per eV per cell")
print(f"lattice stiffness A1', E': {K_A:.2f}, {K_E:.2f} eV/angstrom^2")
print(f"softening of stiffness A1': {S_A:.4f} eV/angstrom^2")
print(f"softening of stiffness E': {S_E:.4f} eV/angstrom^2")
print(f"invalid common-shift estimate: {-nu_A*naive/(2*K_A):.1f} cm^-1")
print(f"K-only stiffness change, computed: {abs(K_only):.0e} eV/angstrom^2")
print(f"static A1' shift: {shift_A:.2f} cm^-1 = "
      f"{shift_A * 100 * const.h * const.c / const.e * 1e3:.3f} meV")
print(f"static E' shift: {shift_E:.2f} cm^-1 = "
      f"{shift_E * 100 * const.h * const.c / const.e * 1e3:.3f} meV")
print(f"E' slope at Q for equal shifts: {D_equal:.2f} eV/angstrom")
for dens in (2e12, 5e12, 2e13):
    _, fi, Ci = populations(dens * 1e-16 * area)
    sA = -nu_A * softening(Ci, slope_A) / (2 * K_A)
    sE = -nu_E * softening(Ci, slope_E) / (2 * K_E)
    print(f"n = {dens:.0e} cm^-2: static A1' {sA:.2f}, E' {sE:.2f} cm^-1")
for tau_fs, t, d_nu, width in relax:
    print(f"tau = {tau_fs} fs: omega*tau {t:.2f}, A1' shift {d_nu:.3f}, "
          f"added width {width:.3f} cm^-1")
print("NEGLECTED EFFECTS")
print(f"E' shift from valley slide: {-nu_E*S_slide/(2*K_E):.3f} cm^-1")
print(f"frozen edge curvature, A1': {frozen_A:+.3f} cm^-1")
print(f"frozen edge curvature, E': {frozen_E:+.3f} cm^-1")
print(f"Morse range parameter: {morse_a:.1f} per angstrom")
print(f"static S displacement, magnitude: {u_static:.5f} angstrom")
print(f"anharmonic shift size A1', E': {anh['A']:.2f}, {anh['E']:.2f} cm^-1")
print(f"v_F q/omega for 532 nm light: {v_F * q_light / omega_A:.4f}")
print("verified")
```

It prints:

```
LATTICE MODEL (symmetry test and rough sizes)
lattice constant, S height: 3.20, 1.55 angstrom
p level relative to d: -3.0 eV
p-d sigma, pi hopping: -2.5, 1.2 eV
d-d sigma, pi hopping: -0.4, 0.1 eV
p-d hopping falls as bond length to power: -3
gap at K: 1.34 eV
dz2 weight of conduction edge at K: 0.76
largest E' slope at K, all 6 bands: 7e-10 eV/angstrom
A1' slope, conduction band at K: 1.15 eV/angstrom
A1' slope, conduction band midway from Gamma to K: -2.11 eV/angstrom
E' slope, conduction band midway from Gamma to K: 0.86 eV/angstrom
E' slope at K, one bond 5% stronger: 0.143 eV/angstrom
E' slope per wavevector near K, c: 0.29 eV
DEVICE EXAMPLE: INPUTS
temperature: 300 K; density: 1.0e+13 cm^-2
masses K, Q: 0.5, 0.7 m0; Q above K: 0.10 eV
A1' slopes at K, Q: 5.0, 1.0 eV/angstrom
E' slope at Q: 1.0 eV/angstrom
undoped A1', E': 400, 385 cm^-1
atomic masses S, Mo: 32.06, 95.95 u
DEVICE EXAMPLE: RESULTS
electrons per cell: 0.00887
thermal energy kT: 0.0259 eV
chemical potential above K edge: 0.0083 eV
share of carriers at Q: 6.44 %
C_K, C_Q: 0.2147, 0.0218 per eV per cell
lattice stiffness A1', E': 37.73, 20.95 eV/angstrom^2
softening of stiffness A1': 0.3164 eV/angstrom^2
softening of stiffness E': 0.0109 eV/angstrom^2
invalid common-shift estimate: -29.6 cm^-1
K-only stiffness change, computed: 0e+00 eV/angstrom^2
static A1' shift: -1.68 cm^-1 = -0.208 meV
static E' shift: -0.10 cm^-1 = -0.012 meV
E' slope at Q for equal shifts: 4.09 eV/angstrom
n = 2e+12 cm^-2: static A1' -0.25, E' -0.01 cm^-1
n = 5e+12 cm^-2: static A1' -0.70, E' -0.04 cm^-1
n = 2e+13 cm^-2: static A1' -4.50, E' -0.30 cm^-1
tau = 5 fs: omega*tau 0.38, A1' shift -1.469, added width 1.107 cm^-1
tau = 20 fs: omega*tau 1.51, A1' shift -0.513, added width 1.545 cm^-1
tau = 100 fs: omega*tau 7.53, A1' shift -0.029, added width 0.437 cm^-1
NEGLECTED EFFECTS
E' shift from valley slide: -0.000 cm^-1
frozen edge curvature, A1': -0.312 cm^-1
frozen edge curvature, E': +0.611 cm^-1
Morse range parameter: 1.5 per angstrom
static S displacement, magnitude: 0.00118 angstrom
anharmonic shift size A1', E': 0.41, 0.63 cm^-1
v_F q/omega for 532 nm light: 0.0203
verified
```
